**Third-cumulant shift of the apparent barrier in a patchy Schottky contact**

For patches that conduct in parallel by thermionic emission, the apparent barrier is $\Phi_{\rm ap}=\kappa_1-\kappa_2/(2kT)+\kappa_3/[6(kT)^2]+R$, where $\kappa_n$ are the cumulants of the area-weighted barrier distribution, $kT$ is the thermal energy and $R$ is the remainder. The program asserts the third-order coefficient symbolically and compares quadrature of the full model with a confluent hypergeometric function and with a sum over 20,000 equal-area patches. It also asserts the integral formula for $R$, the small-$1/(kT)$ limit of the odd part under reflection, and the threefold larger shift of the Richardson slope. For the chosen distribution at 300 K, the third cumulant shifts the barrier by −4.85 meV, and the three-term result lies 1.25 meV below the full model. With the distribution held fixed, the errors with and without the third term are equal in size near 192 K, and at 100 K the third term makes the result worse. The output also sizes neglected effects: image-force lowering, tunnelling through a sharp barrier tip (without image-force rounding) and a doubled Richardson constant each exceed the third-cumulant shift in absolute size. With the tip rounded by the image force, the WKB tunnelling shift is smaller than the third-cumulant shift.

## Verification by program

```python
"""Apparent barrier of a contact whose patches conduct in parallel.

Result under test, with b = 1/(kT) and barrier cumulants c1, c2, c3:
  apparent barrier = -ln(mean(exp(-b*barrier)))/b
                   = c1 - b*c2/2 + b**2*c3/6 + remainder.
The third cumulant thus adds c3/(6*(kT)**2) at fixed temperature, and
three times as much to the local slope of a Richardson plot.
Energies are in eV; b is in 1/eV; barrier weights are area fractions.
Device estimates use SI units internally.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import hyp1f1
from scipy.stats import beta as beta_distribution

q, k_B, hbar, m_e = const.e, const.k, const.hbar, const.m_e
k_eV = k_B / q

# ---------- model parameters (round, rough PtSi / n-Si regime) ----------
T = 300.0
low, high = 0.70, 0.90
shape_a, shape_b = 5, 2
donors_cm3 = 1e16
eps_r = 11.7
m_long, m_trans = 0.92, 0.19
richardson = 110.0            # A/(cm^2 K^2), rough effective value
patch_radius_nm = 1000.0
diode_area_mm2 = 1.0
barrier_drift = 0.25e-3       # eV/K, rough upper size
breakdown_field = 0.3         # MV/cm, rough
series_resistance = 0.03      # ohm cm^2, rough wafer value


def make_distribution(nodes):
    x, w = np.polynomial.legendre.leggauss(nodes)
    x = (x + 1) / 2
    w = w * x**(shape_a - 1) * (1 - x)**(shape_b - 1)
    return low + (high - low) * x, w / w.sum()


def apparent(b, energy, weight):
    mean = weight @ energy
    return mean - np.log1p(weight @ np.expm1(-b * (energy - mean))) / b


def cumulants(energy, weight, b=0.0):
    """First five cumulants of the distribution weighted by exp(-b*E)."""
    w = weight * np.exp(-b * (energy - energy.min()))
    w = w / w.sum()
    mean = w @ energy
    d = energy - mean
    m2, m3, m4, m5 = [w @ d**n for n in (2, 3, 4, 5)]
    return np.array([mean, m2, m3, m4 - 3 * m2**2, m5 - 10 * m2 * m3])


def activation(b, energy, weight, step):
    """Richardson slope from finite differences of ln(J0/T^2)."""
    mean = weight @ energy
    up = (b + step) * (apparent(b + step, energy, weight) - mean)
    down = (b - step) * (apparent(b - step, energy, weight) - mean)
    return mean + (up - down) / (2 * step)


E, w = make_distribution(60)
kT = k_eV * T
b = 1 / kT
c1, c2, c3, c4, c5 = cumulants(E, w)
term2, term3 = -b * c2 / 2, b**2 * c3 / 6
two_terms = c1 + term2
three_terms = two_terms + term3
exact = apparent(b, E, w)
remainder = exact - three_terms

# ---------- symbolic expansion in raw moments ----------
t, r1, r2, r3 = sp.symbols("t r1 r2 r3")
log_average = sp.log(1 - t * r1 + t**2 * r2 / 2 - t**3 * r3 / 6)
coefficient = -sp.diff(log_average, t, 3).subs(t, 0) / 6
central_third = r3 - 3 * r1 * r2 + 2 * r1**3
assert sp.simplify(coefficient - central_third / 6) == 0

# ---------- three routes to the parallel average ----------
closed = low - np.log(hyp1f1(shape_a, shape_a + shape_b,
                            -b * (high - low))) / b
assert abs(closed - exact) < 1e-10
E_fine, w_fine = make_distribution(120)
quadrature_shift = abs(apparent(b, E_fine, w_fine) - exact)
assert quadrature_shift < 1e-11
patches = 20000
quantile = (np.arange(patches) + 0.5) / patches
patch_E = low + (high - low) * beta_distribution.ppf(
    quantile, shape_a, shape_b)
patch_sum = -np.log(np.mean(np.exp(-b * patch_E))) / b
assert abs(patch_sum - exact) < 1e-5

# ---------- exact remainder from current-weighted fourth cumulants ----------
integral = quad(lambda s: (1 - s)**3 * cumulants(E, w, s * b)[3] * 1e7,
                0, 1, epsabs=1e-10)[0] / 1e7
remainder_integral = -b**3 * integral / 6
assert abs(remainder_integral - remainder) < 1e-9

# ---------- reflection isolates the odd cumulants ----------
E_mirror = 2 * c1 - E
c_mirror = cumulants(E_mirror, w)
assert abs(c_mirror[1] / c2 - 1) < 1e-10
assert abs(c_mirror[2] / c3 + 1) < 1e-10


def odd_part(bb):
    return (apparent(bb, E, w) - apparent(bb, E_mirror, w)) / 2


error4 = odd_part(4.0) / (4.0**2 * c3 / 6) - 1
error2 = odd_part(2.0) / (2.0**2 * c3 / 6) - 1
assert abs(error4) < 0.01
assert abs(error4 / error2 - 4) < 0.2
odd_300 = odd_part(b)
assert abs(odd_300 / term3 - 1) < 0.3

# ---------- Richardson slope ----------
slope_300 = activation(b, E, w, 0.01)
weighted_mean = cumulants(E, w, b)[0]
assert abs(slope_300 - weighted_mean) < 1e-7
odd_slope = (activation(2.0, E, w, 0.01)
             - activation(2.0, E_mirror, w, 0.01)) / 2
slope_ratio = odd_slope / odd_part(2.0)
assert abs(slope_ratio - 3) < 0.02
slope_three = c1 - b * c2 + b**2 * c3 / 2

# ---------- range of usefulness ----------


def comparison(temp):
    bb = 1 / (k_eV * temp)
    second = c1 - bb * c2 / 2
    return apparent(bb, E, w), second, second + bb**2 * c3 / 6


def balance(temp):
    full, second, third = comparison(temp)
    return full - (second + third) / 2


crossover = brentq(balance, 100, 300)
for temp in (300, 400):
    full, second, third = comparison(temp)
    assert abs(third - full) < abs(second - full)
full, second, third = comparison(100)
assert abs(third - full) > abs(second - full)
assert low < full < high

# ---------- depletion layer ----------
N = donors_cm3 * 1e6
eps = eps_r * const.epsilon_0
Nc = 12 * np.sqrt(m_long * m_trans**2) * (
    m_e * k_B * T / (2 * np.pi * hbar**2))**1.5
fermi_depth = kT * np.log(Nc / N)
bending = c1 - fermi_depth
width = np.sqrt(2 * eps * bending / (q * N))
field = 2 * bending / width

# ---------- image force: locate the potential maximum numerically ----------


def image_lowering(barrier):
    F = np.sqrt(2 * q * N * (barrier - fermi_depth) / eps)
    return np.sqrt(q * F / (4 * np.pi * eps))


z = np.geomspace(1e-10, 1e-7, 20001)
image_profile = -field * z - q / (16 * np.pi * eps * z)
assert abs(-image_profile.max() / image_lowering(c1) - 1) < 1e-5
image_E = E - image_lowering(E)
image_change = cumulants(image_E, w)[2] / c3 - 1

# ---------- tunnelling through the sharp parabolic barrier, WKB ----------
E00 = hbar / 2 * np.sqrt(N / (m_trans * m_e * eps))


def action(bend, below_top):
    s = np.sqrt(below_top / bend)
    return bend / E00 * (s - (1 - s**2) * np.arctanh(s))


below = 0.05
turn = width * (1 - np.sqrt(1 - below / bending))
direct_action = quad(lambda u: 2 * turn / hbar * np.sqrt(np.maximum(
    2 * m_trans * m_e * q * (bending * (1 - u * turn / width)**2
                             - bending + below), 0)), 0, 1)[0]
assert abs(direct_action / action(bending, below) - 1) < 1e-5


def tunnel_lowering(barrier):
    bend = barrier - fermi_depth
    e = np.linspace(0, 0.3, 6001)
    y = np.exp(e / kT - action(bend, e)) / kT
    gain = 1 + np.sum((y[1:] + y[:-1]) / 2) * (e[1] - e[0])
    return kT * np.log(gain)


tunnel_E = E - np.array([tunnel_lowering(v) for v in E])
tunnel_change = cumulants(tunnel_E, w)[2] / c3 - 1

# ---------- closed rim of the deepest patch ----------
depth = c1 - low
rim = depth / (np.pi * field)
z = np.linspace(width * 1e-6, width, 200001)


def rim_rise(distance):
    profile = (-field * z * (1 - z / (2 * width))
               + depth * (0.5 - np.arctan(distance / z) / np.pi))
    return profile.max()


assert rim_rise(0.9 * rim) > 0
assert rim_rise(1.1 * rim) <= 0
rim_fraction = 2 * rim * 1e9 / patch_radius_nm
rim_shift = -kT * np.log(1 - rim_fraction)

# ---------- anisotropic Richardson constant ----------


def mass_factor(direction):
    d2 = np.array(direction, float)**2
    d2 /= d2.sum()
    total = 0.0
    for axis in range(3):
        m = np.full(3, m_trans)
        m[axis] = m_long
        total += 2 * np.sqrt(d2 @ (m.prod() / m))
    return total


mass_shift = kT * np.log(mass_factor((1, 1, 1)) / mass_factor((1, 0, 0)))

# ---------- remaining estimates ----------
J0 = richardson * T**2 * np.exp(-exact / kT)
emission = np.exp(-b * (E - low))
relative_spread = np.sqrt(w @ emission**2 / (w @ emission)**2 - 1)
patch_count = diode_area_mm2 * 1e12 / (np.pi * patch_radius_nm**2)
scatter = kT * relative_spread / np.sqrt(patch_count)


def drift_times_b(bb):
    return -bb * barrier_drift / (k_eV * bb)


drift_slope = (drift_times_b(b + 0.1) - drift_times_b(b - 0.1)) / 0.2
drift_excess = drift_slope + barrier_drift * T
degeneracy = N / Nc / 2**1.5


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


print("INPUTS")
show("temperature", T, "K")
print(f"barrier range: {low:.2f} to {high:.2f} eV")
print(f"beta shape numbers: {shape_a}, {shape_b}")
show("donor density", donors_cm3, "cm^-3")
show("relative permittivity", eps_r)
print(f"masses long, trans: {m_long}, {m_trans} electron masses")
show("effective Richardson constant", richardson, "A/(cm^2 K^2)")
print("BARRIER AT THE INPUT TEMPERATURE")
show("thermal energy", kT * 1e3, "meV")
show("mean barrier", c1, "eV", 5)
show("standard deviation", np.sqrt(c2) * 1e3, "meV")
show("second cumulant", c2, "eV^2")
show("third cumulant", c3, "eV^3")
show("skewness", c3 / c2**1.5)
show("second-cumulant shift", term2 * 1e3, "meV")
show("third-cumulant shift", term3 * 1e3, "meV")
show("two-term barrier", two_terms, "eV", 5)
show("three-term barrier", three_terms, "eV", 5)
show("full parallel-model barrier", exact, "eV", 5)
show("remainder after three terms", remainder * 1e3, "meV")
show("fourth-cumulant term", -b**3 * c4 / 24 * 1e3, "meV")
show("fifth-cumulant term", b**4 * c5 / 120 * 1e3, "meV")
show("half difference on reflection", odd_300 * 1e3, "meV")
show("current factor from third term", np.exp(-term3 / kT))
show("saturation current density", J0, "A/cm^2", 3)
show("quadrature shift, 60 to 120 nodes", quadrature_shift, "eV", 2)
show("Richardson slope, full model", slope_300, "eV", 5)
show("Richardson slope, three terms", slope_three, "eV", 5)
show("slope/barrier skew ratio, b=2/eV", slope_ratio, "", 5)
print("TEMPERATURE: full, two-term, three-term barrier")
for temp in (100, 200, 400):
    a0, a2, a3 = comparison(temp)
    print(f"{temp} K: {a0:.4f}, {a2:.4f}, {a3:.4f} eV")
show("third term helps above", crossover, "K")
print("NEGLECTED EFFECTS")
show("depletion width", width * 1e9, "nm")
print(f"interface field: {field/1e8:.3f} MV/cm; "
      f"rough breakdown {breakdown_field} MV/cm")
show("image-force lowering at mean", image_lowering(c1) * 1e3, "meV")
show("image change of third term", image_change * 100, "%", 3)
show("sharp-tip tunnel lowering", tunnel_lowering(c1) * 1e3, "meV", 3)
show("tunnel change of third term", tunnel_change * 100, "%", 3)
print(f"closed rim: {rim*1e9:.1f} nm of {patch_radius_nm:.0f} nm radius")
show("rim shift, deepest patch", rim_shift * 1e3, "meV", 2)
show("shift if Richardson constant doubles", kT * np.log(2) * 1e3, "meV")
show("mass anisotropy, 111 against 100", mass_shift * 1e3, "meV", 2)
print(f"barrier drift {barrier_drift*1e3:.2f} meV/K: "
      f"slope excess {drift_excess*1e3:.0f} meV")
show("bulk degeneracy correction", degeneracy, "", 2)
print(f"series drop at J0, {series_resistance} ohm cm^2: "
      f"{J0*series_resistance:.1e} V")
print(f"patch scatter, {diode_area_mm2:.0f} mm^2 diode: "
      f"{scatter*1e3:.2g} meV")
print("finished without a failed check")
```

It prints:

```
INPUTS
temperature: 300 K
barrier range: 0.70 to 0.90 eV
beta shape numbers: 5, 2
donor density: 1e+16 cm^-3
relative permittivity: 11.7
masses long, trans: 0.92, 0.19 electron masses
effective Richardson constant: 110 A/(cm^2 K^2)
BARRIER AT THE INPUT TEMPERATURE
thermal energy: 25.85 meV
mean barrier: 0.84286 eV
standard deviation: 31.94 meV
second cumulant: 0.00102 eV^2
third cumulant: -1.944e-05 eV^3
skewness: -0.5963
second-cumulant shift: -19.74 meV
third-cumulant shift: -4.847 meV
two-term barrier: 0.82312 eV
three-term barrier: 0.81827 eV
full parallel-model barrier: 0.81953 eV
remainder after three terms: 1.251 meV
fourth-cumulant term: 0.3013 meV
fifth-cumulant term: 0.88 meV
half difference on reflection: -4.076 meV
current factor from third term: 1.206
saturation current density: 1.69e-07 A/cm^2
quadrature shift, 60 to 120 nodes: 0 eV
Richardson slope, full model: 0.79463 eV
Richardson slope, three terms: 0.78884 eV
slope/barrier skew ratio, b=2/eV: 2.9991
TEMPERATURE: full, two-term, three-term barrier
100 K: 0.7809, 0.7837, 0.7400 eV
200 K: 0.8075, 0.8133, 0.8023 eV
400 K: 0.8258, 0.8281, 0.8253 eV
third term helps above: 192.5 K
NEGLECTED EFFECTS
depletion width: 287.3 nm
interface field: 0.044 MV/cm; rough breakdown 0.3 MV/cm
image-force lowering at mean: 23.38 meV
image change of third term: -2.89 %
sharp-tip tunnel lowering: 13.1 meV
tunnel change of third term: -2.41 %
closed rim: 10.2 nm of 1000 nm radius
rim shift, deepest patch: 0.53 meV
shift if Richardson constant doubles: 17.92 meV
mass anisotropy, 111 against 100: 1.2 meV
barrier drift 0.25 meV/K: slope excess 75 meV
bulk degeneracy correction: 0.00013
series drop at J0, 0.03 ohm cm^2: 5.1e-09 V
patch scatter, 1 mm^2 diode: 0.099 meV
finished without a failed check
```
